# Overlayer thickness from attenuated photoelectrons with elastic scattering: test program

```python
"""Overlayer thickness from attenuated substrate photoelectrons.

Result under test: I/I0 = R(d/ell, mu), where mu = cos(emission angle) and
  dR/dtau = -(1/mu) [R - (omega/2) int_0^1 H(m) R(tau,m) dm],  R(0,mu) = 1.
omega = li/(li+lt), ell = li*lt/(li+lt); li = inelastic mean free path,
lt = transport mean free path, H = surface value of the escape function.
The effective escape depth is d/ln(I0/I). Lengths are in nm.
"""
from functools import lru_cache
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expn

rng = np.random.default_rng(12345)
gx, gw = np.polynomial.legendre.leggauss(40)
NODE, WEIGHT = (gx + 1) / 2, gw / 2


@lru_cache(maxsize=None)
def h_nodes(omega):
    h = np.ones_like(NODE)
    for _ in range(300):
        integral = (WEIGHT * NODE * h / (NODE[:, None] + NODE)).sum(axis=1)
        h = 1 / (np.sqrt(1 - omega) + omega / 2 * integral)
    return h


def h_at(mu, omega):
    integral = np.sum(WEIGHT * h_nodes(omega) / (mu + NODE))
    return 1 / (1 - omega / 2 * mu * integral)


def attenuation(tau, mu, omega):
    """Signal ratio R; requested directions carry no quadrature weight."""
    mu = np.atleast_1d(mu).astype(float)
    directions = np.concatenate([NODE, mu])
    gain = np.concatenate([omega / 2 * WEIGHT * h_nodes(omega),
                           np.zeros(len(mu))])
    generator = (-np.eye(len(directions)) + gain[None, :])
    generator = generator / directions[:, None]
    return expm(generator * tau).sum(axis=1)[len(NODE):]


def mean_depth(mu, omega):
    first_moment = np.sum(WEIGHT * NODE * h_nodes(omega))
    return mu + omega * first_moment / (2 * np.sqrt(1 - omega))


def escape_function(edges, albedo, mu):
    """Integral equation for escape along mu, solved on depth cells."""
    middle = (edges[1:] + edges[:-1]) / 2
    x = edges[None, :] - middle[:, None]
    primitive = np.sign(x) * (1 - expn(2, np.abs(x))) / 2
    kernel = np.diff(primitive, axis=1)
    direct = -mu * np.diff(np.exp(-edges / mu)) / np.diff(edges)
    return np.linalg.solve(np.eye(len(middle)) - kernel * albedo, direct)


def forward_walk(tau, mu, omega, count=1000000, deepest=15.0):
    """Isotropic emission and scattering; score the chance of escape."""
    start = (np.arange(count) + rng.random(count)) * deepest / count
    index, z, weight = np.arange(count), start.copy(), 1.0
    score = np.exp(-z / mu)
    for _ in range(15):
        z = z + rng.uniform(-1, 1, len(z)) * rng.exponential(size=len(z))
        inside = z > 0
        z, index = z[inside], index[inside]
        weight *= omega
        score[index] += weight * np.exp(-z / mu)
    return score[start > tau].sum() / score.sum()


def reverse_walk(d, theta, li, le, g, beta, batches=8, count=50000):
    """Time-reversed paths; le = elastic mean free path, g = mean cosine.

    Returns batch ratios for isotropic and for anisotropic photoemission.
    The X-ray source sits at the magic angle from the analyser axis,
    displaced from it at right angles to the emission plane. Other source
    azimuths can give a much larger effect of anisotropic photoemission.
    """
    ell_all, albedo = li * le / (li + le), li / (li + le)
    out = np.array([np.sin(theta), 0.0, -np.cos(theta)])
    xray = out / np.sqrt(3) + np.array([0, np.sqrt(2 / 3), 0])
    results = []
    for _ in range(batches):
        u = np.tile(-out, (count, 1))
        z, weight = np.zeros(count), 1.0
        below, total = np.zeros(2), np.zeros(2)
        for _ in range(22):
            c = u[:, 2]
            size = np.maximum(np.abs(c), 1e-14)
            emission = 1 - beta / 4 * (3 * (u @ xray) ** 2 - 1)
            for depth, tally in ((d, below), (0.0, total)):
                enter = np.exp(-np.maximum(0, depth - z) / size / ell_all)
                leave = 1 - np.exp(-np.maximum(0, z - depth)
                                   / size / ell_all)
                track = weight * np.where(c > 0, enter, leave)
                tally += [track.sum(), (track * emission).sum()]
            z = z + c * rng.exponential(ell_all, len(z))
            inside = z > 0
            z, u = z[inside], u[inside]
            weight *= albedo
            if len(z) == 0:
                break
            xi = rng.random(len(z))
            if g == 0:
                cosine = 2 * xi - 1
            else:
                part = (1 - g * g) / (1 - g + 2 * g * xi)
                cosine = (1 + g * g - part ** 2) / (2 * g)
            side = rng.normal(size=u.shape)
            side -= np.sum(side * u, axis=1)[:, None] * u
            side /= np.linalg.norm(side, axis=1)[:, None]
            sine = np.sqrt(np.maximum(0, 1 - cosine ** 2))
            u = cosine[:, None] * u + sine[:, None] * side
        results.append(below / total)
    return np.array(results)


# Strong-scattering tests against the integral equation.
strong = 0.5
edges = 20 * np.linspace(0, 1, 801) ** 2
widths = np.diff(edges)
centres = (edges[1:] + edges[:-1]) / 2
worst = 0.0
for mu in (0.3, 0.6, 1.0):
    phi = escape_function(edges, strong, mu)
    signal = phi * widths
    for cut in (100, 180, 280):
        direct_ratio = signal[cut:].sum() / signal.sum()
        formula = attenuation(edges[cut], mu, strong)[0]
        worst = max(worst, abs(formula / direct_ratio - 1))
    assert abs(phi[0] / h_at(mu, strong) - 1) < 3e-3
    slope = phi[0] / signal.sum()
    assert abs(slope * mu / np.sqrt(1 - strong) - 1) < 3e-3
    depth = np.sum(centres * signal) / signal.sum()
    assert abs(depth / mean_depth(mu, strong) - 1) < 3e-3
assert worst < 3e-3

# Random-walk test; tolerance covers several statistical standard errors.
walk_error = 0.0
for mu in (0.5, 1.0):
    walk = forward_walk(1.0, mu, strong)
    walk_error = max(walk_error,
                     abs(walk / attenuation(1.0, mu, strong)[0] - 1))
assert walk_error < 0.03

# Deep decay: root of the infinite-medium equation, independent of angle.
deep_omega = 0.9
k = brentq(lambda q: deep_omega / (2 * q) * np.log((1 + q) / (1 - q)) - 1,
           0.01, 0.999)
deep_mu = np.array([0.3, 1.0])
decay = np.log(attenuation(20, deep_mu, deep_omega)
               / attenuation(21, deep_mu, deep_omega))
assert np.max(np.abs(decay / k - 1)) < 3e-3

# Rough parameters for Si 2p electrons in a fluorocarbon film;
# the elastic mean free path le is a model assumption.
li, lt, le = 3.5, 35.0, 3.0
li_si, lt_si = 3.1, 20.0
ratio_normal, beta = 0.40, 1.0
omega, ell = li / (li + lt), li * lt / (li + lt)
omega_si = li_si / (li_si + lt_si)


def ratio(d, theta, li_used=li):
    om = li_used / (li_used + lt)
    length = li_used * lt / (li_used + lt)
    return attenuation(d / length, np.cos(theta), om)[0]


def thickness(measured, theta, li_used=li):
    return brentq(lambda d: np.log(ratio(d, theta, li_used) / measured),
                  0.001, 15.0, xtol=1e-8)


d = thickness(ratio_normal, 0.0)
print(f"film inelastic mean free path = {li:.1f} nm")
print(f"film transport mean free path = {lt:.1f} nm")
print(f"film elastic mean free path = {le:.1f} nm")
print(f"Si inelastic mean free path = {li_si:.1f} nm")
print(f"Si transport mean free path = {lt_si:.1f} nm")
print(f"omega film = {omega:.4f}, omega Si = {omega_si:.4f} (no unit)")
print(f"combined length ell = {ell:.4f} nm")
print(f"sqrt(1-omega) = {np.sqrt(1-omega):.4f} (no unit)")
print(f"thin-film length li*sqrt(1-omega) = "
      f"{li*np.sqrt(1-omega):.4f} nm")
print(f"assumed I/I0 at normal emission = {ratio_normal:.2f} (no unit)")
print(f"ln(I0/I) at normal emission = {-np.log(ratio_normal):.4f} (no unit)")
print(f"film thickness d = {d:.3f} nm = {10*d:.2f} angstrom")
reduced = []
for degrees in (0, 30, 45, 60, 75):
    theta = np.radians(degrees)
    mu, r = np.cos(theta), ratio(d, theta)
    escape = -d / np.log(r)
    reduced.append(escape / mu)
    straight = -li * mu * np.log(r)
    thin = -li * np.sqrt(1 - omega) * mu * np.log(r)
    print(f"emission {degrees} deg, takeoff {90-degrees} deg: "
          f"I/I0 = {r:.4f}")
    print(f"  escape depth = {escape:.3f} nm, "
          f"divided by cosine = {escape/mu:.3f} nm")
    print(f"  mean escape depth = {ell*mean_depth(mu, omega):.3f} nm")
    print(f"  d from straight line = {straight:.3f} nm, "
          f"thin-film law = {thin:.3f} nm")
assert reduced[-1] > reduced[0]

# The reversed walk must reproduce the formula for isotropic scattering.
check = reverse_walk(d, np.radians(60), li, lt, 0.0, 0.0)[:, 0]
reverse_error = abs(check.mean() / ratio(d, np.radians(60)) - 1)
assert reverse_error < 0.01

# Neglected effects, expressed as changes in the reported thickness.
g = 1 - le / lt
rms, bare, half_angle = 0.5, 0.02, np.radians(10)
print(f"mean elastic scattering cosine = {g:.4f} (no unit)")
print(f"photoemission asymmetry = {beta:.1f} (no unit)")
print(f"thickness rms = {rms:.1f} nm, bare area = {100*bare:.0f} %")
print(f"acceptance half-angle = {np.degrees(half_angle):.0f} deg")
tau_film = d / ell
sub_edges = 20 * np.linspace(0, 1, 601) ** 2
film_edges = np.linspace(0, tau_film, 151)
both_edges = np.concatenate([film_edges, tau_film + sub_edges[1:]])
both_albedo = np.concatenate([np.full(150, omega), np.full(600, omega_si)])
hx, hw = np.polynomial.hermite_e.hermegauss(9)
hw = hw / hw.sum()
for degrees in (0, 60):
    theta = np.radians(degrees)
    mu, r = np.cos(theta), ratio(d, theta)
    covered = escape_function(both_edges, both_albedo, mu)[150:]
    clean = escape_function(sub_edges, omega_si, mu)
    sub_width = np.diff(sub_edges)
    r_si = np.sum(covered * sub_width) / np.sum(clean * sub_width)
    walks = reverse_walk(d, theta, li, le, g, beta)
    r_peak, r_beta = walks.mean(axis=0)
    noise = walks[:, 0].std(ddof=1) / np.sqrt(len(walks))
    d_noise = d * noise / r_peak / (-np.log(r))
    r_rough = sum(w * ratio(d + rms * x, theta) for x, w in zip(hx, hw))
    cos_a = 1 - (1 - np.cos(half_angle)) * (np.arange(6) + 0.5) / 6
    azimuth = 2 * np.pi * (np.arange(12) + 0.5) / 12
    cone = (mu * cos_a[:, None] + np.sin(theta)
            * np.sqrt(1 - cos_a[:, None] ** 2) * np.cos(azimuth)).ravel()
    r_cone = attenuation(d / ell, cone, omega).mean()
    d_peak = thickness(r_peak, theta)
    assert abs(d_peak / d - 1) < 0.05
    print(f"change of reported d at {degrees} deg emission:")
    print(f"  Si scatters differently: {thickness(r_si, theta)-d:+.3f} nm")
    print(f"  forward-peaked scattering: {d_peak-d:+.3f} nm "
          f"(std. error {d_noise:.3f} nm)")
    print(f"  added by emission asymmetry, source out of plane: "
          f"{thickness(r_beta, theta)-d_peak:+.3f} nm")
    print(f"  li raised by 10 %: {thickness(r, theta, 1.1*li)-d:+.3f} nm")
    print(f"  thickness variation: {thickness(r_rough, theta)-d:+.3f} nm")
    print(f"  pinholes: {thickness(bare+(1-bare)*r, theta)-d:+.3f} nm")
    print(f"  finite acceptance, uniform bare signal: {thickness(r_cone, theta)-d:+.3f} nm")

print(f"largest integral-equation deviation = {100*worst:.4f} %")
print(f"largest forward-walk deviation = {100*walk_error:.2f} %")
print(f"reversed-walk deviation = {100*reverse_error:.2f} %")
print("verified")
```

Printed output:

```
film inelastic mean free path = 3.5 nm
film transport mean free path = 35.0 nm
film elastic mean free path = 3.0 nm
Si inelastic mean free path = 3.1 nm
Si transport mean free path = 20.0 nm
omega film = 0.0909, omega Si = 0.1342 (no unit)
combined length ell = 3.1818 nm
sqrt(1-omega) = 0.9535 (no unit)
thin-film length li*sqrt(1-omega) = 3.3371 nm
assumed I/I0 at normal emission = 0.40 (no unit)
ln(I0/I) at normal emission = 0.9163 (no unit)
film thickness d = 3.000 nm = 30.00 angstrom
emission 0 deg, takeoff 90 deg: I/I0 = 0.4000
  escape depth = 3.274 nm, divided by cosine = 3.274 nm
  mean escape depth = 3.260 nm
  d from straight line = 3.207 nm, thin-film law = 3.058 nm
emission 30 deg, takeoff 60 deg: I/I0 = 0.3478
  escape depth = 2.840 nm, divided by cosine = 3.280 nm
  mean escape depth = 2.834 nm
  d from straight line = 3.201 nm, thin-film law = 3.052 nm
emission 45 deg, takeoff 45 deg: I/I0 = 0.2756
  escape depth = 2.327 nm, divided by cosine = 3.291 nm
  mean escape depth = 2.328 nm
  d from straight line = 3.190 nm, thin-film law = 3.041 nm
emission 60 deg, takeoff 30 deg: I/I0 = 0.1646
  escape depth = 1.662 nm, divided by cosine = 3.325 nm
  mean escape depth = 1.669 nm
  d from straight line = 3.158 nm, thin-film law = 3.011 nm
emission 75 deg, takeoff 15 deg: I/I0 = 0.0383
  escape depth = 0.919 nm, divided by cosine = 3.552 nm
  mean escape depth = 0.902 nm
  d from straight line = 2.956 nm, thin-film law = 2.818 nm
mean elastic scattering cosine = 0.9143 (no unit)
photoemission asymmetry = 1.0 (no unit)
thickness rms = 0.5 nm, bare area = 2 %
acceptance half-angle = 10 deg
change of reported d at 0 deg emission:
  Si scatters differently: -0.000 nm
  forward-peaked scattering: -0.002 nm (std. error 0.002 nm)
  added by emission asymmetry, source out of plane: -0.000 nm
  li raised by 10 %: +0.279 nm
  thickness variation: -0.038 nm
  pinholes: -0.096 nm
  finite acceptance, uniform bare signal: +0.023 nm
change of reported d at 60 deg emission:
  Si scatters differently: -0.001 nm
  forward-peaked scattering: +0.070 nm (std. error 0.001 nm)
  added by emission asymmetry, source out of plane: -0.005 nm
  li raised by 10 %: +0.284 nm
  thickness variation: -0.076 nm
  pinholes: -0.162 nm
  finite acceptance, uniform bare signal: +0.025 nm
largest integral-equation deviation = 0.0007 %
largest forward-walk deviation = 0.13 %
reversed-walk deviation = 0.00 %
verified
```
